\section*{Margin comments on first-order trapping and the capture cross section}

\paragraph{The result under comment.}
Electrons cross a planar insulating film that contains $N$ trapping centres per unit area, of which $n$ have captured an electron. Let $e>0$ be the elementary charge, $J\ge 0$ the magnitude of the electron current density, and
\begin{equation}
N_{\rm inj}(t)=\int_0^t \frac{J(t')}{e}\,dt'
\label{eq:fluence}
\end{equation}
the number of electrons injected per unit area, called the fluence. The result has four parts:
\begin{equation}
\begin{aligned}
n&=N\left[1-\exp(-\sigma N_{\rm inj})\right], &
\left.\frac{dn}{dN_{\rm inj}}\right|_{0}&=\sigma N,\\
\Delta V_{\rm sat}&=\frac{eN\bar x}{\varepsilon}, &
\sigma&=\sigma_{\rm m}\frac{v_{\rm th}}{v_{\rm d}} .
\end{aligned}
\label{eq:claim}
\end{equation}
Here $\sigma$ is the fluence cross section, $\sigma_{\rm m}$ the microscopic one, $\Delta V_{\rm sat}$ the saturated flat-band shift, $\bar x$ the distance of the trapped charge's centroid from the gate, and $\varepsilon$ the permittivity of the film. The speeds $v_{\rm th}$ and $v_{\rm d}$ are defined below.

\paragraph{The premises, collected.}
(i) A centre captures at most one electron and does not release it. Centres are neither created nor destroyed.
(ii) All centres are of one kind and are empty at $t=0$.
(iii) The normalised velocity distribution of the mobile electrons is the same at every depth and time. A change of current is then a change of the density of mobile electrons.
(iv) The electron flux is the same at every depth and equals $J/e$. This premise is lifted in a later comment.
(v) The gate is at $x=0$, the semiconductor at $x=d$, and electrons enter from the gate and drift towards $+x$.

\paragraph{``The capture rate is $\sigma J/e$.'' Why a flux, when capture depends on speed?}
Let a centre present the area $\sigma_{\rm c}(v)$ to an electron of speed $v$, whatever its direction. Of a group of electrons with common velocity and density $\delta c$, those captured in a time $dt$ fill a cylinder of base $\sigma_{\rm c}(v)$ and length $v\,dt$. The group therefore contributes the rate $\sigma_{\rm c}(v)\,v\,\delta c$. Summing over all groups gives the rate per empty centre,
\begin{equation}
r=c\,\langle \sigma_{\rm c}v\rangle ,
\label{eq:rate}
\end{equation}
where $c$ is the density of mobile electrons and the brackets average over their velocity distribution. The flux contains the same density but the mean velocity component along $x$:
\begin{equation}
F=c\,v_{\rm d},\qquad v_{\rm d}=\langle v_x\rangle>0 .
\label{eq:flux}
\end{equation}
Eliminating $c$ yields
\begin{equation}
r=\sigma F,\qquad \sigma=\frac{\langle\sigma_{\rm c}v\rangle}{v_{\rm d}} .
\label{eq:sigma}
\end{equation}
By premise (iii) this $\sigma$ is a constant, so the capture rate is proportional to the flux.

\paragraph{``Times $v_{\rm th}/v_{\rm d}$.'' Which speed, and which average?}
Define $v_{\rm th}=\langle v\rangle$, the mean speed in the distribution that the electrons actually have, and
\begin{equation}
\sigma_{\rm m}=\frac{\langle\sigma_{\rm c}v\rangle}{\langle v\rangle}.
\label{eq:micro}
\end{equation}
Inserting this in \eqref{eq:sigma} gives $\sigma=\sigma_{\rm m}v_{\rm th}/v_{\rm d}$, the last part of \eqref{eq:claim}. Since $v_x\le v$ for each electron, $v_{\rm d}\le v_{\rm th}$, and hence $\sigma\ge\sigma_{\rm m}$. An electron that drifts slowly but moves fast along a crooked path sweeps more volume per unit of net advance.

The average in \eqref{eq:micro} is weighted by speed and is not $\langle\sigma_{\rm c}\rangle$. As an example take the Maxwellian speed distribution
\begin{equation}
p(v)=\frac{4v^2}{\sqrt{\pi}\,v_0^3}\exp\!\left(-\frac{v^2}{v_0^2}\right)
\label{eq:maxwell}
\end{equation}
and a model centre with $\sigma_{\rm c}=\sigma_0 v_0^2/v^2$. The three integrals needed are
\begin{equation}
\langle v\rangle=\frac{2v_0}{\sqrt\pi},\qquad
\left\langle\frac{v_0^2}{v}\right\rangle=\frac{2v_0}{\sqrt\pi},\qquad
\left\langle\frac{v_0^2}{v^2}\right\rangle=2 .
\label{eq:moments}
\end{equation}
The first two give $\sigma_{\rm m}=\sigma_0$, whereas the third gives $\langle\sigma_{\rm c}\rangle=2\sigma_0$. Using the plain average would double the microscopic cross section.

\paragraph{How a drift enters this example.}
The distribution \eqref{eq:maxwell} fixes speeds but no direction. Let the directions be distributed with a weight proportional to $1+a\cos\theta$, where $\theta$ is the angle from the $x$ axis and $0<a\le1$ keeps the weight from becoming negative. Then
\begin{equation}
\langle\cos\theta\rangle=\frac12\int_0^\pi\cos\theta\,(1+a\cos\theta)\sin\theta\,d\theta=\frac a3 ,
\label{eq:aniso}
\end{equation}
and, because speed and direction are independent here,
\begin{equation}
v_{\rm d}=\frac a3\,v_{\rm th},\qquad \frac{\sigma}{\sigma_{\rm m}}=\frac3a .
\label{eq:ratio}
\end{equation}
In this model the fluence cross section is at least three times the microscopic one.

\paragraph{``Hence $dn/dt=(J/e)\sigma(N-n)$.'' From a volume to an area.}
Let $M(x)$ be the volume density of centres and $m(x,t)$ that of filled ones. Filled centres capture nothing by premise (i), so the rate $\sigma F$ applies to the density $M-m$:
\begin{equation}
\frac{\partial m}{\partial t}=\sigma F\,(M-m).
\label{eq:local}
\end{equation}
With $N=\int_0^d M\,dx$ and $n=\int_0^d m\,dx$, integration over the film gives
\begin{equation}
\frac{dn}{dt}=\frac{J}{e}\,\sigma\,(N-n).
\label{eq:kinetics}
\end{equation}
Premise (iv) is what lets $F=J/e$ leave the integral.

\paragraph{``Integrating, we find \dots'' What if the current varies or pauses?}
From \eqref{eq:fluence}, $dN_{\rm inj}/dt=J/e$. Multiply the number of empty centres by $\exp(\sigma N_{\rm inj})$ and differentiate:
\begin{equation}
\frac{d}{dt}\left[(N-n)\,e^{\sigma N_{\rm inj}}\right]
=\left[-\frac{dn}{dt}+\sigma\frac Je(N-n)\right]e^{\sigma N_{\rm inj}}=0 .
\label{eq:factor}
\end{equation}
(In exponents, $e$ is the base of natural logarithms.) The bracket on the left keeps its initial value $N$, so
\begin{equation}
n=N\left[1-\exp(-\sigma N_{\rm inj})\right].
\label{eq:solution}
\end{equation}
No step divided by $J$ or by $N-n$. The current may therefore vary or vanish for a while, and two histories with equal fluence leave equal $n$. For constant $J$ the fluence is $Jt/e$, and the exponent becomes $-t/\tau$ with
\begin{equation}
\tau=\frac{e}{\sigma J}.
\label{eq:tau}
\end{equation}
If $n(0)=n_0$ instead of zero, the conserved bracket has the value $N-n_0$, and $n=N-(N-n_0)\exp(-\sigma N_{\rm inj})$.

\paragraph{What $1/\sigma$ measures.}
The fraction of centres still empty at fluence $N_{\rm inj}$ is $\exp(-\sigma N_{\rm inj})$. The probability density for a centre to be filled at fluence $q$ is minus the derivative of this fraction, $\sigma\exp(-\sigma q)$, and its mean is
\begin{equation}
\int_0^\infty q\,\sigma e^{-\sigma q}\,dq=\frac1\sigma .
\label{eq:mean}
\end{equation}
Thus $1/\sigma$ is the mean fluence at capture. Half the centres are filled when $N_{\rm inj}=(\ln2)/\sigma$.

\paragraph{``The initial trapping efficiency is $\sigma N$.'' Efficiency of what?}
It is the number of electrons trapped per electron injected, at the start of injection. Differentiating \eqref{eq:solution},
\begin{equation}
\frac{dn}{dN_{\rm inj}}=\sigma N\exp(-\sigma N_{\rm inj})\;\longrightarrow\;\sigma N
\quad (N_{\rm inj}\to0).
\label{eq:eff}
\end{equation}
The product is a pure number because $N$ counts centres per area. For a uniform volume density $M$ it reads $\sigma Md$. The efficiency averaged over a finite fluence, $n/N_{\rm inj}$, does not exceed $\sigma N$, because $1-e^{-u}\le u$.

\paragraph{``The charge shifts the flat-band voltage.'' Where does $\bar x$ come from?}
Compare two flat-band states, one before and one after trapping. Let no charge other than that of the captured electrons change, and let the gate and semiconductor materials stay the same. Poisson's equation is linear for constant $\varepsilon$, so fixed charges and the work-function difference cancel when the states are subtracted. Each capture changes the charge of a centre by $-e$. The difference field $\Delta E$ along $+x$ obeys
\begin{equation}
\varepsilon\frac{d\,\Delta E}{dx}=-e\,m,\qquad \Delta E(d)=0 ,
\label{eq:poisson}
\end{equation}
where the boundary condition expresses that the semiconductor is field-free in both states and its surface charge has not changed. Integration from $x$ to $d$ gives
\begin{equation}
\Delta E(x)=\frac e\varepsilon\int_x^d m(x')\,dx' .
\label{eq:field}
\end{equation}
The gate voltage is the potential of the gate relative to the semiconductor, so its change is the integral of $\Delta E$ from gate to semiconductor. Exchanging the order of integration, each $x'$ is counted over the length $0<x<x'$:
\begin{equation}
\Delta V=\int_0^d\Delta E\,dx=\frac e\varepsilon\int_0^d x'\,m(x')\,dx'
=\frac{e\,n\,\bar x}{\varepsilon},\qquad
\bar x=\frac1n\int_0^d x\,m\,dx .
\label{eq:shift}
\end{equation}
The shift is positive for captured electrons. Charge next to the gate contributes nothing, and charge next to the semiconductor contributes most.

\paragraph{``The saturated shift gives $N$.'' Does $\bar x$ move meanwhile?}
Under premise (iv), \eqref{eq:local} has the solution $m=M(x)[1-\exp(-\sigma N_{\rm inj})]$ by the same integrating factor. The fluence factor is common to all depths and cancels in $\bar x$, which is therefore the fixed centroid of the centres. Consequently
\begin{equation}
\Delta V=\Delta V_{\rm sat}\left[1-\exp(-\sigma N_{\rm inj})\right],\qquad
\Delta V_{\rm sat}=\frac{eN\bar x}{\varepsilon}.
\label{eq:sat}
\end{equation}
The saturated shift yields the product $N\bar x$; finding $N$ requires $\bar x$ as well. The cross section needs neither, since
\begin{equation}
\sigma=\frac{1}{\Delta V_{\rm sat}}\left.\frac{d\,\Delta V}{dN_{\rm inj}}\right|_{0}.
\label{eq:extract}
\end{equation}

\paragraph{What if the centres are Coulombic?}
Here a Coulombic centre means one that carries $+e$ when empty, attracts the electron, and is neutral once filled. The charge density of the centres is $e(M-m)$. Its change is still $-em$, so \eqref{eq:shift} stands. Relative to a film without centres, the empty ones displace the flat-band voltage by $-eN\bar x/\varepsilon$. Complete filling removes this displacement: the saturated shift is a return to neutrality and not the build-up of a net negative charge.

\paragraph{Can the efficiency exceed one?}
Nothing in \eqref{eq:eff} keeps $\sigma N$ below one, yet a film cannot trap more electrons than enter it. The conflict lies in premise (iv), because each capture removes an electron from the flux further on. Replace (iv) by conservation of electrons, with the change in the number of mobile electrons stored in the film set to zero:
\begin{equation}
\frac{\partial F}{\partial x}=-\frac{\partial m}{\partial t}.
\label{eq:continuity}
\end{equation}
Let $\phi(x,t)=\int_0^tF\,dt'$ be the fluence that reaches depth $x$, and let $N_{\rm inj}=\phi(0,t)$ count the electrons that enter. Equation \eqref{eq:local} integrates at each depth to $m=M[1-\exp(-\sigma\phi)]$. Integrating \eqref{eq:continuity} over time then gives, for uniform $M=N/d$,
\begin{equation}
\frac{\partial\phi}{\partial x}=-M\left(1-e^{-\sigma\phi}\right).
\label{eq:phi}
\end{equation}
Set $y=e^{\sigma\phi}-1$. Then $\partial y/\partial x=\sigma e^{\sigma\phi}\,\partial\phi/\partial x=-\sigma My$, so
\begin{equation}
y(x)=\left(e^{\sigma N_{\rm inj}}-1\right)e^{-\sigma Mx},\qquad \frac mM=\frac{y}{1+y}.
\label{eq:y}
\end{equation}
The trapped number is what enters minus what leaves, $n=N_{\rm inj}-\phi(d,t)$:
\begin{equation}
n=N_{\rm inj}-\frac1\sigma\ln\!\left[1+\left(e^{\sigma N_{\rm inj}}-1\right)e^{-\sigma N}\right].
\label{eq:attenuated}
\end{equation}
Its initial slope is
\begin{equation}
\left.\frac{dn}{dN_{\rm inj}}\right|_0=1-e^{-\sigma N},
\label{eq:effatt}
\end{equation}
which stays below one. To first order in $\sigma N$, at fixed $\sigma N_{\rm inj}$, \eqref{eq:attenuated} reduces to \eqref{eq:solution} and \eqref{eq:effatt} to $\sigma N$. The condition for the simple law is thus $\sigma N\ll1$. For large fluence the logarithm tends to $\sigma N_{\rm inj}-\sigma N$ and $n\to N$, so the saturated shift is unaffected.

\paragraph{Numbers for Coulombic centres.}
Take a fluence cross section $\sigma=$ 10⁻¹³ cm$^2$ in a model gate oxide. The assumed parameters are a uniform distribution of centres with $N=$ 10¹² cm$^{-2}$, a thickness $d=$ 20 nm, a relative permittivity of 4, and an anisotropy $a=$ 0.6 in \eqref{eq:aniso}. A constant current density $J=$ 10⁻⁷ A/cm$^2$ is injected for 20 s.

The mean fluence at capture is $1/\sigma=$ 1.00 × 10¹³ cm$^{-2}$, and \eqref{eq:tau} gives $\tau=$ 16.0 s. The injected fluence is 1.25 × 10¹³ cm$^{-2}$, so \eqref{eq:solution} fills a fraction 0.713 of the centres. With $\bar x=d/2$ the saturated shift is 0.452 V, and the shift at the end of injection is 0.323 V.

The initial efficiency is $\sigma N=$ 0.100, against 0.0952 from \eqref{eq:effatt}. Inserting \eqref{eq:y} in \eqref{eq:shift} gives, with $u=x/d$,
\begin{equation}
\frac{\Delta V}{\Delta V_{\rm sat}}=2\int_0^1\frac{u\,y}{1+y}\,du,\qquad
y=\left(e^{\sigma N_{\rm inj}}-1\right)e^{-\sigma Nu},
\label{eq:attshift}
\end{equation}
and hence a shift of 0.316 V. It is smaller than the value for uniform flux because deeper centres have received less fluence.

Finally, \eqref{eq:ratio} gives $v_{\rm th}/v_{\rm d}=$ 5.00 and a microscopic cross section $\sigma_{\rm m}=$ 2.00 × 10⁻¹⁴ cm$^2$. In this model the centre's speed-weighted capture area is smaller than the fluence cross section by that ratio, while the kinetics in \eqref{eq:solution} depend on the latter.